# What zero mass change says about a chromia-forming alloy

**Q:** I have a foil of a chromia-forming ferritic steel that has spent nearly three weeks at 850 °C in flowing humid air. It weighs what it weighed at the start. Oxidation adds oxygen, and oxygen has mass. I conclude that the foil has not oxidised.

**A:** Your conclusion would follow if oxygen uptake were the one process that changes the mass. At this temperature, in gas containing oxygen and water vapour, chromia also evaporates. The balance reads a difference, and a difference can vanish without its two terms vanishing.

**Q:** Then write down the two terms. I would like to see which masses are being subtracted.

**A:** Take one square centimetre of surface. The scale forms by

$$2\,\mathrm{Cr}+\tfrac32\,\mathrm{O_2}\rightarrow \mathrm{Cr_2O_3}.$$

Chromium was already part of the specimen, so forming the oxide adds the mass of the oxygen alone. The oxygen mass fraction of chromia is

$$f=\frac{3M_\mathrm{O}}{2M_\mathrm{Cr}+3M_\mathrm{O}}=\frac{3(15.999)}{2(51.996)+3(15.999)}=0.3158.$$

Let $x$ be the thickness of the scale now present and $\rho$ its density, so that its mass per area is $\rho x$. Let $j$ be the rate of volatile loss, counted as mass of $\mathrm{Cr_2O_3}$ per area and time, and take it as constant. After time $t$ the mass $jt$ has evaporated. All the oxide ever formed is either still there or gone:

$$m_\mathrm{f}=\rho x+jt.$$

This assumes a bare surface at the start, a dense scale, no flaking and no other oxide. The oxygen taken up is $fm_\mathrm{f}$, and the specimen's mass change per area is

$$w=f(\rho x+jt)-jt=f\rho x-(1-f)jt.$$

**Q:** I object to the loss term. The vapour is not $\mathrm{Cr_2O_3}$. It is $\mathrm{CrO_3}$ or, in humid air, $\mathrm{CrO_2(OH)_2}$. Those molecules carry more oxygen per chromium atom, so the loss must be heavier than $jt$.

**A:** The vapour is heavier, but the extra atoms were never in the specimen. The reactions are

$$\mathrm{Cr_2O_3}+\tfrac32\,\mathrm{O_2}\rightarrow 2\,\mathrm{CrO_3},$$

$$\mathrm{Cr_2O_3}+\tfrac32\,\mathrm{O_2}+2\,\mathrm{H_2O}\rightarrow 2\,\mathrm{CrO_2(OH)_2}.$$

The additional oxygen and the water come from the gas and return to it. You may count them as gained and then as lost, or leave them out of both columns. What the solid loses is one $\mathrm{Cr_2O_3}$ for every two chromium atoms in the vapour, whichever of the two species forms.

There is a second way to find $w$, from the solid alone. The alloy has lost a chromium mass $m_\mathrm{Cr}$, and a scale of mass $\rho x$ has appeared. Hence

$$w=\rho x-m_\mathrm{Cr},\qquad m_\mathrm{Cr}=(1-f)(\rho x+jt).$$

Inserting the second relation in the first gives $\rho x-(1-f)\rho x-(1-f)jt=f\rho x-(1-f)jt$, as before.

**Q:** Now set $w=0$. What does my reading say about the foil?

**A:** The first form of $w$ gives

$$jt=f(\rho x+jt)=fm_\mathrm{f}.$$

The evaporated oxide weighs as much as the oxygen taken up. It is therefore the fraction $f$, about 32 %, of all the oxide that formed; the other 68 % is still on the foil. The second form gives

$$m_\mathrm{Cr}=\rho x.$$

The chromium missing from the alloy weighs as much as the scale that has replaced it. Neither relation uses a law for how fast the scale grows. They rest on the conservation of atoms and on the assumptions about the scale.

**Q:** That shows what a balance would look like. It does not show that one occurs. Perhaps it needs a lucky choice of growth rate and evaporation rate.

**A:** For that we need kinetics. Suppose growth is controlled by diffusion through the scale, with fixed conditions at its two faces. The diffusion flux is then inversely proportional to thickness, and oxide forms at the rate $k_d/x$. Evaporation removes thickness at the rate $k_s=j/\rho$, so

$$\frac{dx}{dt}=\frac{k_d}{x}-k_s.$$

The two terms are equal at the limiting thickness $x_L=k_d/k_s$. Measure thickness and time by $\xi=x/x_L$ and $\tau=k_st/x_L$. Then $dx/dt=k_s\,d\xi/d\tau$ and $k_d/x=k_s/\xi$, and the equation becomes

$$\frac{d\xi}{d\tau}=\frac1\xi-1=\frac{1-\xi}{\xi}.$$

Separate the variables and split the fraction:

$$d\tau=\frac{\xi}{1-\xi}\,d\xi=\left(\frac1{1-\xi}-1\right)d\xi.$$

With $\xi=0$ at $\tau=0$, integration gives

$$\tau=-\ln(1-\xi)-\xi.$$

Since $jt=\rho k_st=\rho x_L\tau$, the mass change is

$$w=\rho x_L\left[f\xi-(1-f)\tau\right].$$

Setting the bracket to zero and inserting $\tau$,

$$f\xi=-(1-f)\ln(1-\xi)-(1-f)\xi.$$

Moving the last term to the left leaves $\xi=-(1-f)\ln(1-\xi)$. Divide by $-(1-f)$ and exponentiate:

$$\xi=1-e^{-a\xi},\qquad a=\frac1{1-f}=1.4615.$$

One root is $\xi=0$, the start. To look for others, consider $g(\xi)=1-e^{-a\xi}-\xi$. It starts from zero with slope $a-1>0$, its second derivative $-a^2e^{-a\xi}$ is negative, and $g(1)=-e^{-a}<0$. It therefore rises, turns over and crosses zero once more before $\xi=1$. No luck is needed: within this model, any positive $k_d$ and $k_s$ lead to one later crossing. The root is

$$\xi_0=0.5569,\qquad \tau_0=\frac{f\xi_0}{1-f}=0.2570.$$

You can check it by hand: $a\xi_0=0.8139$, and $1-e^{-0.8139}=0.5569$.

**Q:** Put numbers on it for a foil like mine.

**A:** I take rough typical values for this kind of steel and gas, not measurements of your specimen. Without evaporation, the square of the oxygen gain grows as $k_pt$, with $k_p=3.6\times10^{-4}$ mg² cm⁻⁴ h⁻¹. The loss is $j=1.0\times10^{-3}$ mg cm⁻² h⁻¹. A chromia density of 5.22 g/cm³ means $\rho=0.522$ mg/cm² for each micrometre of scale.

To convert $k_p$, note that without evaporation $dx/dt=k_d/x$, so $x^2=2k_dt$. The oxygen gain is $f\rho x$, and its square is $2(f\rho)^2k_dt$. Therefore

$$k_d=\frac{k_p}{2(f\rho)^2}=\frac{3.6\times10^{-4}}{2(0.3158\times0.522)^2}=6.62\times10^{-3}\ \mathrm{\mu m^2/h}.$$

The evaporation rate in thickness is $k_s=j/\rho=1.916\times10^{-3}$ µm/h. The scales of length and time are $x_L=k_d/k_s=3.46$ µm and $x_L/k_s=1805$ h. The crossing lies at

$$x_0=0.5569\times3.458=1.93\ \mathrm{\mu m},$$

$$t_0=0.2570\times1805=464\ \mathrm{h}.$$

At that moment the scale weighs $0.522\times1.926=1.005$ mg/cm², and $jt_0=0.464$ mg/cm² has evaporated. The oxide formed is the sum, 1.469 mg/cm², and its oxygen is $0.3158\times1.469=0.464$ mg/cm². The balance is

$$w=0.464-0.464=0\ \mathrm{mg/cm^2}.$$

The zero reading belongs to a foil that has made 2.81 µm of oxide on each face and kept 1.93 µm of it.

**Q:** Gain and loss cancel, then. Is the alloy not back where it began?

**A:** The masses cancel, but the substances do not. Oxygen came in, and chromium oxide went out. By $m_\mathrm{Cr}=\rho x$, the alloy has lost 1.005 mg/cm² of chromium through each face.

Let the foil be 100 µm thick, with density 7.7 g/cm³ and 22 wt% chromium, and exposed on both sides. Each face draws on a depth of 50 µm, which weighs 38.5 mg/cm² and holds $0.22\times38.5=8.47$ mg/cm² of chromium. The share consumed is $1.005/8.47=11.9$ %, and the mean content of the remaining alloy is

$$\frac{8.470-1.005}{38.5-1.005}=19.9\ \mathrm{wt\%}.$$

At the crossing, chromium is still leaving the alloy at $1.23\times10^{-3}$ mg cm⁻² h⁻¹. A thinner foil with the same surface kinetics would lose a larger share, because the consumption per face is the same and the store is smaller.

**Q:** Perhaps I should look at the slope instead. If successive weighings agree, then surely oxidation has stopped.

**A:** Differentiate $w=f\rho x-(1-f)jt$, with $j=\rho k_s$:

$$\frac{dw}{dt}=f\rho\left(\frac{k_d}{x}-k_s\right)-(1-f)\rho k_s=\rho k_s\left(\frac f\xi-1\right).$$

The slope is positive while $\xi<f$ and negative when $\xi>f$. The thickness rises steadily towards $x_L$, so the mass passes through a single maximum at $\xi=f$. There the rate of oxide formation is $k_d/x=k_s/f$, about 3.2 times the rate of evaporation. The record is flat while the scale is growing.

The time follows from $\tau=-\ln(1-f)-f=0.0637$, or 115 h. The height of the maximum is

$$w_\mathrm{max}=\rho x_L\left[f^2+(1-f)f+(1-f)\ln(1-f)\right].$$

The first two terms add to $f$, so

$$w_\mathrm{max}=\rho x_L\left[f+(1-f)\ln(1-f)\right]=0.101\ \mathrm{mg/cm^2}.$$

Two weighings on opposite sides of this maximum can mislead you. At 50 h the model gives $w=0.090$ mg/cm², and at 200 h it gives 0.091 mg/cm². Between them the chromium consumed has risen from 0.30 to 0.63 mg/cm².

**Q:** Could the two processes settle into a permanent balance, with the mass staying at zero?

**A:** Not with these kinetics. A permanent zero would require $f\rho x=(1-f)jt$ at all times, that is

$$x=\frac{1-f}{f}\,k_st\approx2.17\,k_st.$$

The scale would have to thicken in proportion to time without limit. Diffusion through the scale instead gives $x\approx\sqrt{2k_dt}$ at first and a finite thickness later.

There is a lasting balance of another kind, which holds for as long as the alloy can supply chromium. As $\xi$ approaches 1, oxide forms as fast as it evaporates, and the thickness stops changing. Put $\xi=1$ in the slope:

$$\frac{dw}{dt}\rightarrow-(1-f)j=-6.84\times10^{-4}\ \mathrm{mg\,cm^{-2}\,h^{-1}}.$$

The oxygen entering the scale replaces the oxygen leaving it, so the net loss is chromium. A constant scale thickness thus goes with a falling mass and continuing oxidation. By 2000 h the specimen is 0.88 mg/cm² lighter than at the start, while its alloy has lost 2.43 mg/cm² of chromium. The mass loss understates the chromium loss because a scale is still present. The 100 µm foil can approach this balance but not hold it indefinitely: at 4000 h the scale would be at 96 % of $x_L$, and the mean chromium content of the alloy would already be down to about 13 wt%.

**Q:** Suppose I had used a gas in which chromia does not evaporate. Would I have measured the same oxygen uptake, without the loss?

**A:** You would have measured less uptake, if $k_d$ were the same in both gases. Let $y=x+k_st$ be the thickness of all oxide formed. Its growth rate is $dy/dt=k_d/x$. With evaporation $x<y$, so

$$\frac{d(y^2)}{dt}=2y\frac{k_d}{x}>2k_d,$$

and hence $y^2>2k_dt$. Without evaporation the two sides would be equal. Evaporation thins the barrier, and the thinner barrier lets more oxide form.

At 464 h the uptake without evaporation would be $\sqrt{k_pt_0}=0.409$ mg/cm². With evaporation it is 0.464 mg/cm², or 13 to 14 % more relative to the first value. In an experiment, a change of gas may also change $k_d$, and this comparison leaves that out.

**Q:** I have another specimen that also came back to zero, after a longer exposure. Can I at least say that the two have oxidised equally?

**A:** No. In ordinary units the crossing is

$$x_0=\xi_0\frac{k_d}{k_s},\qquad t_0=\tau_0\frac{k_d}{k_s^2}.$$

Keep $k_d$ fixed and halve the evaporation rate. The thickness at the crossing doubles, and the time becomes four times as long: 3.85 µm and 1856 h. The chromium consumed is $\rho x_0=2.01$ mg/cm², twice the earlier amount, behind the same reading of zero.

The limits of these formulas are useful. As $k_s\rightarrow0$, the crossing moves to infinite time, and $w$ becomes the oxygen uptake. In that limit your original inference is sound: a zero reading then means no net uptake, provided that nothing flakes off and no other process changes the mass. For very strong evaporation, the formulas put the crossing at a very small thickness. There the law $k_d/x$ loses its footing, because it predicts an unlimited rate as $x\rightarrow0$, whereas a real surface reaction has a finite rate.

**Q:** You have treated $j$ as a property of the oxide. My furnace has a gas flow that I can change. Does that matter?

**A:** It can matter a great deal. Represent the gas next to the foil by a still film of thickness $\delta$, and let the gas beyond it be free of chromium vapour. Steady diffusion across the film carries the molar flux

$$N=\frac{D_gp}{\delta RT},$$

where $p$ is the vapour pressure at the oxide surface and $D_g$ the diffusivity in the gas. Each mole of $\mathrm{Cr_2O_3}$ gives two moles of vapour, so $N=2j/M_{\mathrm{Cr_2O_3}}$. With rough values $\delta=1$ cm and $D_g=2$ cm²/s, the assumed loss needs $p=0.017$ Pa. This is the pressure required to sustain $j$, not a prediction from the thermodynamics of the oxide.

If the surface pressure is held fixed, doubling $\delta$ halves $j$, and the crossing moves from 464 h to 1856 h. If the gas arrives already loaded with chromium vapour, the pressure difference across the film shrinks, and so does $j$. A zero reading therefore reflects the furnace as well as the alloy.

The supply of oxygen is a different matter. In air, the same film lowers the oxygen pressure at the foil by about two parts in a million at the crossing. The gas film can limit the removal of vapour while leaving the oxygen supply almost untouched.

**Q:** How close is all this to a real interconnect steel?

**A:** The temperature, humid air and alloy composition belong to the service of fuel-cell interconnects, and the rates are rough typical values. The assumption most open to doubt is a bare chromia surface. Many such steels contain manganese and grow an outer manganese–chromium spinel, which reduces chromium evaporation. If it halved $j$ from the start, with $k_d$ unchanged, the crossing would come four times later. Manganese also takes up oxygen. If the foil held 0.4 wt% and all of it oxidised, with one added oxygen atom per manganese atom (the spinel $\mathrm{MnCr_2O_4}$ is $\mathrm{MnO}$ plus $\mathrm{Cr_2O_3}$), the added oxygen would be 0.045 mg/cm², and the crossing would move to 563 h with the other rates fixed. Chromium supply within the foil is a smaller concern: for a rough alloy diffusivity of $3\times10^{-11}$ cm²/s, the surface content at the crossing is about 1.3 % below the foil mean, relative to that mean, if the recession of the metal surface is neglected.

**Q:** And the weighing itself? I cannot claim to have hit the crossing to the hour.

**A:** You need not have done so. If your balance resolves 0.01 mg/cm², the model's reading stays within that distance of zero for 46 h around the crossing. Other small effects shift it by similar amounts. A 50 nm oxide already present at the first weighing brings the crossing to 445 h. If the scale flakes from 1 % of the area just before the weighing, about 0.01 mg/cm² is lost and the zero comes at about 440 h. The date of the zero fixes only the combination $k_d/k_s^2$, and that only roughly, so it should not be used to extract precise rate constants.

**Q:** What should I measure, then, if I want the oxidation itself?

**A:** Add one quantity that the balance does not give. One choice is to collect the chromium vapour downstream. If the collected chromium mass is $c$ per area of foil, the evaporated oxide is $c/(1-f)$, and the oxygen uptake is

$$fm_\mathrm{f}=w+\frac{c}{1-f}.$$

In the example, complete collection would yield $c=0.684\times0.464=0.317$ mg/cm². With $w=0$, dividing by 0.684 returns the uptake of 0.464 mg/cm².

The other choice is to cut the foil and measure the scale. Then $m_\mathrm{Cr}=\rho x-w$, and a thickness of 1.93 µm with $w=0$ gives a chromium loss of 1.0 mg/cm². This route needs a dense scale of known composition and enough sections to give a fair mean thickness. Vapour collection needs proof that little chromium has settled on the furnace walls before the collector. If oxide has flaked off, the vapour route also needs its mass, which must be added to the right-hand side of the uptake formula. The section route does not, provided that bare patches are counted in the mean thickness.

**Q:** So I should withdraw "the foil has not oxidised". May I replace it with "the foil has oxidised by the amount you calculated"?

**A:** Not from the weighing alone. An inert foil would give the same zero, and so would foils with other values of $k_d$ and $k_s$ but the same $k_d/k_s^2$. What your reading supports is that net oxygen uptake and volatile loss are equal within the resolution of the balance, if no scale has flaked off. A section through the foil would tell you how large both are: near zero, near half a milligram per square centimetre, or some other value. The numerical output below gives the main values for the example.

## Table of computed values

```
INPUTS (rough typical values)
temperature: 850 C
atomic masses Cr, O: 51.996, 15.999 g/mol
oxide density: 5.22 g/cm3
kp: 3.60e-04 mg2/cm4/h = 1.00e-13 g2/cm4/s
volatile loss j as Cr2O3: 1.00e-03 mg/cm2/h
foil: 100 um, 7.7 g/cm3, 22 wt% Cr
DERIVED
oxygen mass fraction f: 0.3158
oxide mass per thickness rho: 0.5220 mg/cm2/um
kd: 6.6241e-03 um2/h; ks: 1.9157e-03 um/h
limiting thickness xL: 3.458 um
time scale xL/ks: 1805.0 h
MASS MAXIMUM
time: 115.0 h; thickness: 1.092 um
mass gain: 0.1013 mg/cm2
ZERO MASS CHANGE
xi0: 0.5569; tau0: 0.2570 (no unit)
time: 463.9 h; scale thickness: 1.926 um
net oxygen uptake: 0.4639 mg/cm2
volatile loss as Cr2O3: 0.4639 mg/cm2
evaporated share of oxide formed: 31.58 %
total oxide formed: 2.814 um
scale mass: 1.0051 mg/cm2
chromium consumed: 1.0051 mg/cm2
chromium consumption rate: 1.229e-03 mg/cm2/h
uptake without evaporation: 0.4087 mg/cm2
foil Cr store per face: 8.470 mg/cm2
share of store consumed: 11.9 %
mean Cr left in foil: 19.91 wt%
HISTORY: t (h), x (um), w (mg/cm2), Cr consumed (mg/cm2)
50, 0.751, +0.0896, 0.3025
200, 1.383, +0.0911, 0.6308
500, 1.979, -0.0159, 1.0489
1000, 2.491, -0.2736, 1.5739
2000, 2.975, -0.8780, 2.4309
late mass slope: -6.841e-04 mg/cm2/h
LIMITS AND NEGLECTED EFFECTS
half evaporation: zero at 1856 h, x = 3.851 um
all Mn (0.4 wt%) oxidised: +0.0448 mg/cm2, zero at 563 h
initial oxide 50 nm: zero at 445 h
1% area spalled: -0.0101 mg/cm2, zero at 440 h
reading within +/-0.01 mg/cm2 for 46 h
alloy Cr diffusivity: 3.0e-11 cm2/s
surface Cr below foil mean by: 1.29 %
gas film: 1.0 cm; gas diffusivity: 2.0 cm2/s
Cr vapour pressure needed: 1.71e-02 Pa
relative oxygen drop in gas film: 1.7e-06
```
